# Detecting an anode-change step under plating charge feedback

A step fault on a random-walk baseline supplies a finite amount of evidence, however long it is watched. This page derives that bound and its scaling for a model copper plating tool.

## Model and conventions

Run $t$ gives the measured thickness

$$y_t=bQ_t+N_t+f_t ,$$

where $Q_t$ is the plating charge and $b$ a known, constant gain. An anode replacement just before run 0 is modelled as an additive step: $f_t=J>0$ for $t\ge0$, and zero earlier.

The disturbance $N_t$ is a random walk with step standard deviation $\sigma_w$ plus white noise with standard deviation $\sigma_m$. The two parts are Gaussian and independent, and both deviations are known and positive. The fault-free record before run 0 is taken as infinitely long.

The differences $\Delta N_t=N_t-N_{t-1}$ have variance $\sigma_w^2+2\sigma_m^2$, lag-one covariance $-\sigma_m^2$ and zero covariance at longer lags. They therefore follow the integrated moving-average law IMA(1,1),

$$\Delta N_t=a_t-qa_{t-1},\qquad 0<q<1,$$

with independent Gaussian innovations $a_t$ of variance $s^2$. Matching $s^2(1+q^2)=\sigma_w^2+2\sigma_m^2$ and $qs^2=\sigma_m^2$ gives

$$s^2(1-q)^2=\sigma_w^2,\qquad s^2(1+q)^2=\sigma_w^2+4\sigma_m^2. \tag{1}$$

## What the controller leaves in the output

Let $y^*$ be the target and $e_t=y_t-y^*$ the error. The controller tracks the offset $x_t=y_t-bQ_t$ with an exponentially weighted moving average (EWMA) of weight $1-q$:

$$\hat x_{t+1}=\hat x_t+(1-q)e_t,\qquad bQ_t=y^*-\hat x_t .$$

Then $e_t=x_t-\hat x_t$, and differencing gives

$$e_t-qe_{t-1}=\Delta x_t=a_t-qa_{t-1}+\Delta f_t. \tag{2}$$

Before the fault, $e_t=a_t$. Since $a_t$ is independent of earlier runs, no feedback law achieves a smaller mean square error. The step enters (2) once, at $t=0$, so

$$e_j=a_j+Jq^j,\qquad j=0,1,2,\dots \tag{3}$$

## The bound

Suppose the fault time is known and runs $0$ to $n-1$ are observed. By (3), the log-likelihood ratio of fault against no fault is $(J/s^2)\sum_j q^je_j-d_n^2/2$, where the total squared signal-to-noise ratio is

$$d_n^2=\frac{J^2}{s^2}\sum_{j=0}^{n-1}q^{2j}=\frac{J^2}{s^2}\,\frac{1-q^{2n}}{1-q^2}. \tag{4}$$

The normalised statistic $T=\sum_j q^je_j\big/\big(s\sqrt{\sum_j q^{2j}}\big)$ is Gaussian with unit variance. Its mean is 0 without the fault and $d_n$ with it.

Let $\Phi$ and $\varphi$ be the standard normal distribution function and density. Fix a false-alarm probability $\alpha<1/2$ and define $z_\alpha$ by $\Phi(z_\alpha)=1-\alpha$. By the Neyman–Pearson lemma, alarming when $T>z_\alpha$ is the most powerful test. Its power, the probability of detection, is

$$P_n=\Phi(d_n-z_\alpha). \tag{5}$$

Equations (4) and (1) give the bound

$$\boxed{d_n^2<d_\infty^2=\frac{J^2}{s^2(1-q^2)}=\frac{J^2}{\sigma_w\sqrt{\sigma_w^2+4\sigma_m^2}}} \tag{6}$$

Retuning the controller cannot raise it. Under any law that sets $Q_t$ from earlier runs, the sequence $x_t=N_t+f_t$ is the same. It can be recovered from the record, it determines that record, and passing it through (2) reproduces (3).

## Dimensional analysis

The inputs $J$, $\sigma_w$ and $\sigma_m$ are lengths. The gain $b$ is the one parameter containing charge, so it cannot enter a dimensionless group. At fixed $\alpha$, three groups remain: the run count $n$, the noise ratio $r=\sigma_w/\sigma_m$ and the step size $J/\sigma_m$.

From (1) and $qs^2=\sigma_m^2$ we have $(1-q)^2/q=r^2$. Writing $q=e^{-\kappa}$,

$$q=1+\frac{r^2}{2}-r\sqrt{1+\frac{r^2}{4}},\qquad \kappa=2\,\mathrm{arsinh}\frac r2,\qquad d_\infty^2=\frac{(J/\sigma_m)^2}{r\sqrt{r^2+4}}. \tag{7}$$

## Few runs and many runs

For $\kappa n\ll1$, expanding $q^{2j}=1-2\kappa j+\dots$ in (4) gives

$$d_n^2=\frac{J^2}{s^2}\,n\,\big[1-\kappa(n-1)+\dots\big].$$

At leading order each run adds the same evidence. For $\kappa n\gg1$ the ceiling is approached exponentially, since $d_n^2=d_\infty^2(1-e^{-2\kappa n})$. The linear growth meets the ceiling at the crossover

$$n_\times=\frac{1}{1-q^2}.$$

## Slow drift and fast drift

Expanding the square roots in (7) in powers of $r^2$ or $r^{-2}$ gives:

| Quantity | Slow drift, $r\ll1$ | Fast drift, $r\gg1$ |
|---|---|---|
| $q$ | $1-r+r^2/2+\dots$ | $r^{-2}-2r^{-4}+\dots$ |
| $n_\times$ | $1/(2r)+1/2+\dots$ | $1+r^{-4}+\dots$ |
| $d_\infty^2$ | $\dfrac{J^2}{2\sigma_w\sigma_m}\left(1-\dfrac{r^2}{8}+\dots\right)$ | $\dfrac{J^2}{\sigma_w^2}\left(1-\dfrac{2}{r^2}+\dots\right)$ |

With slow drift, the evidence is that of about $1/(2r)$ runs against the white noise. As $r\to0$ at fixed $n$, $d_n^2\to nJ^2/\sigma_m^2$, which grows without bound in $n$. The ceiling is thus caused by the random walk.

With fast drift, run 0 carries nearly all the evidence, and the step competes with a single increment of the walk.

The two leading forms of $d_\infty^2$ cross at $r=2$, where $q=3-2\sqrt2$. There each exceeds (6) by a factor $\sqrt2$.

## Small steps and large steps

Since $d_n\propto J$, a Taylor expansion of (5) gives the small-step limit

$$P_n=\alpha+\varphi(z_\alpha)\,d_n\left(1+\tfrac12z_\alpha d_n+\dots\right).$$

For large steps, put $u=d_n-z_\alpha\gg1$. Integrating the Gaussian tail by parts gives

$$1-P_n=\frac{\varphi(u)}{u}\left(1-\frac1{u^2}+\dots\right).$$

The crossover is at $d_n=z_\alpha$, where the power is one half.

A required power $P_*=\Phi(z_*)>\alpha$ is reached in finitely many runs if and only if $J$ exceeds

$$J_{\min}=(z_\alpha+z_*)\,s\sqrt{1-q^2}. \tag{8}$$

By (4), the number of runs needed is then

$$n_*=-\frac{1}{2\kappa}\ln\left(1-\frac{J_{\min}^2}{J^2}\right),$$

rounded up. It diverges logarithmically as $J$ falls to $J_{\min}$.

For slow drift, $J_{\min}=(z_\alpha+z_*)\sqrt{2\sigma_w\sigma_m}\,(1+r^2/16+\dots)$, so halving it takes about a fourfold cut in white noise. For fast drift, $J_{\min}=(z_\alpha+z_*)\,\sigma_w(1+r^{-2}+\dots)$, which has a floor set by the walk.

## Watching the charge instead

The mean charge shifts permanently, by $-J/b$ in the long run. Summing the controller updates gives

$$b(Q_0-Q_n)=(1-q)\sum_{j=0}^{n-1}e_j ,$$

with mean $J(1-q^n)$ and variance $n\sigma_w^2$. A test on this shift has

$$d_Q^2=\frac{J^2(1-q^n)^2}{n\sigma_w^2}$$

and power $P_Q=\Phi(d_Q-z_\alpha)$. For $\kappa n\gg1$, $d_Q^2$ decays as $1/n$, because the mean saturates while the charge keeps wandering.

As $r\to0$ at fixed $v=\kappa n$, the ratio $d_Q^2/d_\infty^2$ tends to $2(1-e^{-v})^2/v$. This peaks where $e^v=1+2v$, at $v$ = 1.26, with the value 0.815.

## Numbers for the model plating tool

Take a target of 1000 nm, $\alpha$ = 0.01 and $P_*$ = 0.9. The assumed model parameters are $b$ = 0.5 nm/C, $\sigma_m$ = 4 nm, $\sigma_w$ = 0.4 nm and $J$ = 5 nm. All results below are the model's.

The ratio $r$ = 0.10 puts the tool in the slow-drift regime, with $q$ = 0.905, $s$ = 4.20 nm and $n_\times$ = 5.52 runs. The mean thickness error falls to 0.249 nm at run 30. The mean charge eventually drops by 10 C from a nominal 2000 C.

| Runs $n$ | $d_n$ | $P_n$ | $d_Q$ | $P_Q$ |
|---|---|---|---|---|
| 1 | 1.19 | 0.128 | 1.19 | 0.128 |
| 5 | 2.22 | 0.458 | 2.20 | 0.449 |
| 12 | 2.66 | 0.632 | 2.52 | 0.577 |
| 30 | 2.79 | 0.679 | 2.17 | 0.437 |
| 100 | 2.79 | 0.680 | 1.25 | 0.141 |
| $\infty$ | 2.79 | 0.680 | 0 | 0.01 |

Without the walk, this step would be detected with the required power after 9 runs. With the walk, (8) gives $J_{\min}$ = 6.46 nm. This exceeds the step, so no number of runs is enough.

Cutting the white noise to an assumed 1 nm, with the EWMA weight retuned, lowers $J_{\min}$ to 3.26 nm and brings the step within reach. Further cuts meet the crossover $r=2$ at $\sigma_m$ = 0.20 nm, and as $\sigma_m\to0$ the threshold $J_{\min}$ approaches its floor of 1.44 nm.